# Instantaneous Carrier Blue Shift of Short Pulses in Silicon Waveguides: a program that tests the result

```python
# Result under test: carriers made by two-photon absorption (TPA) shift the
# instantaneous frequency of a short pulse upward by
#   shift(t) = k0*kappa*beta*L*I_in(t)*I_out(t)/(2*hbar*omega0),
# which is proportional to I_in(t)^2 when beta*I_in*L << 1.
# beta: TPA coefficient; kappa: index decrease per unit pair density;
# L: guide length; k0: vacuum wavenumber; I_in, I_out: intensities at the ends.
# Field convention: Re[A exp(i(kz - omega0 t))], |A|^2 = intensity,
# frequency shift = -d(arg A)/dt. Internal quantities are in SI units, except
# masses (in m0), gap_ev, excess and quiver (in eV), loss_db_cm (in dB/cm)
# and the Soref-Bennett slopes (in cm^3).
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp, trapezoid
from scipy.special import erf

# Rough typical silicon values and round example parameters
wavelength = 1550e-9
n_si = 3.48
beta = 5e-12              # m/W
n2_si = 4.5e-18           # m^2/W
length = 2e-3
I0 = 2e13                 # W/m^2
fwhm = 10e-12
area = 5e-12
tau_life = 1e-9
sigma_fca = 1.45e-21      # m^2
loss_db_cm = 1.0
m_long, m_trans, m_hole = 0.92, 0.19, 0.37
gap_ev = 1.12
scatter_time = 0.1e-12
diffusivity = 18e-4       # m^2/s
gvd = 1e-24               # s^2/m
heat_capacity = 1.66e6    # J/(m^3 K)
dn_dT = 1.8e-4            # 1/K

omega0 = 2*np.pi*sc.c/wavelength
k0 = omega0/sc.c
photon = sc.hbar*omega0
m_el = 3/(1/m_long + 2/m_trans)
T0 = fwhm/(2*np.sqrt(np.log(2)))
T2 = T0*np.sqrt(np.pi/2)
alpha_lin = loss_db_cm*100*np.log(10)/10
kappa = sc.e**2*(1/m_el + 1/m_hole)/(2*n_si*sc.epsilon_0*omega0**2*sc.m_e)
t = np.linspace(-6*T0, 6*T0, 4001)
mid = len(t)//2
gauss = np.exp(-(t/T0)**2)
lopsided = gauss + 0.5*np.exp(-((t - 1.8*T0)/(0.6*T0))**2)


def density(intensity, tau=np.inf):
    """Solve dN/dt = beta I^2/(2 photon) - N/tau on the time grid."""
    rate = beta*intensity**2/(2*photon)
    growth = np.exp(t/tau)
    return cumulative_trapezoid(rate*growth, t, initial=0)/growth


def propagate(I_in, n2=0.0, sigma=0.0, alpha=0.0, tau=np.inf, steps=100):
    """March the complex field through the guide with Runge-Kutta steps."""
    def slope(A):
        inten = np.abs(A)**2
        N = density(inten, tau)
        return A*(-(beta*inten + alpha + sigma*N)/2
                  + 1j*k0*(n2*inten - kappa*N))
    A = np.sqrt(I_in).astype(complex)
    h = length/steps
    for _ in range(steps):
        a = slope(A)
        b = slope(A + h*a/2)
        c = slope(A + h*b/2)
        d = slope(A + h*c)
        A = A + h*(a + 2*b + 2*c + d)/6
    return A


def measured_shift(A):
    return -np.gradient(np.unwrap(np.angle(A)), t)


def centroid(A):
    power = np.abs(np.fft.fft(A))**2
    freq = np.fft.fftfreq(len(t), t[1] - t[0])
    return -2*np.pi*np.sum(freq*power)/np.sum(power)


def carrier_shift(I_in):
    I_out = I_in/(1 + beta*I_in*length)
    return k0*kappa*beta*length*I_in*I_out/(2*photon)


def kerr_shift(I_in):
    return -k0*n2_si*length*np.gradient(I_in, t)/(1 + beta*I_in*length)


# Free-carrier index from the integrated motion of a driven, scattered carrier
gamma = 1/(omega0*scatter_time)
theta = np.linspace(0, 20*np.pi, 4001)
motion = solve_ivp(lambda q, y: [y[1], np.cos(q) - gamma*y[1]],
                   (0, theta[-1]), [-1.0, 0.0], t_eval=theta,
                   rtol=1e-9, atol=1e-11)
in_phase = 2*trapezoid(motion.y[0]*np.cos(theta), theta)/theta[-1]
N_test = 1e23
d_eps = in_phase*N_test*sc.e**2/(sc.epsilon_0*sc.m_e*omega0**2)
d_eps *= 1/m_el + 1/m_hole
dn_motion = np.sqrt(n_si**2 + d_eps) - n_si
assert abs(dn_motion/(-kappa*N_test) - 1) < 2e-3

# Density of a Gaussian pulse: closed form against direct quadrature
G0 = beta*I0**2/(2*photon)


def density_gauss(u):
    return G0*T0*np.sqrt(np.pi/8)*(1 + erf(np.sqrt(2)*u/T0))


for x in (-0.7, 0.0, 0.9):
    direct = quad(lambda s: np.exp(-2*s*s), -8, x)[0]*G0*T0
    assert abs(density_gauss(x*T0)/direct - 1) < 1e-7

# Trace two neighbouring crests through the changing index (no depletion)
period = 2*np.pi/omega0


def arrival(launch, steps=400):
    def slow(z, s):
        return (n_si - kappa*density_gauss(s - n_si*z/sc.c))/sc.c
    s, h = launch, length/steps
    for j in range(steps):
        z = j*h
        a = slow(z, s)
        b = slow(z + h/2, s + h*a/2)
        c = slow(z + h/2, s + h*b/2)
        d = slow(z + h, s + h*c)
        s += h*(a + 2*b + 2*c + d)/6
    return s


for u in (-0.5*T0, 0.0, 0.5*T0):
    gap_out = arrival(u + period/2) - arrival(u - period/2)
    crest_shift = omega0*(period/gap_out - 1)
    local_law = k0*kappa*length*G0*np.exp(-2*(u/T0)**2)
    assert crest_shift > 0 and abs(crest_shift/local_law - 1) < 3e-3

# Square law for a weak pulse of irregular shape
weak = I0/100*lopsided
weak_shift = measured_shift(propagate(weak))
keep = weak > 0.05*weak.max()
slope_weak = np.polyfit(np.log(weak[keep]), np.log(weak_shift[keep]), 1)[0]
assert abs(slope_weak - 2) < 0.01

# Depletion and Kerr formulas, point by point, for both pulse shapes
for shape in (gauss, lopsided):
    I_in = I0*shape
    keep = shape > 0.03
    only_fc = propagate(I_in)
    ratio = measured_shift(only_fc)[keep]/carrier_shift(I_in)[keep]
    assert np.max(np.abs(ratio - 1)) < 3e-3
    both = propagate(I_in, n2=n2_si)
    law = carrier_shift(I_in) + kerr_shift(I_in)
    miss = np.abs(measured_shift(both) - law)[keep]
    assert np.max(miss) < 3e-3*np.max(np.abs(law))
    I_out = I_in/(1 + beta*I_in*length)
    mean_law = trapezoid(I_out*carrier_shift(I_in), t)/trapezoid(I_out, t)
    assert abs(centroid(both)/mean_law - 1) < 3e-3
weak_gauss = I0/100*gauss
weak_mean = centroid(propagate(weak_gauss, n2=n2_si))
weak_peak = carrier_shift(weak_gauss)[mid]
assert abs(weak_mean/weak_peak*np.sqrt(3) - 1) < 0.01

# Lifetime error: within the bound for a long life, large for a short life
life_err = []
for tau in (tau_life, fwhm):
    seen = measured_shift(propagate(weak_gauss, tau=tau))
    life_err.append(np.max(np.abs(seen - carrier_shift(weak_gauss)))/weak_peak)
assert 0.9*T2/tau_life < life_err[0] < 1.01*T2/tau_life
assert 0.2 < life_err[1] < T2/fwhm

# Worked example
I_in = I0*gauss
A_fc = propagate(I_in)
fc = measured_shift(A_fc)
peak = fc[mid]
up = measured_shift(propagate(1.01*I_in))[mid]
down = measured_shift(propagate(I_in/1.01))[mid]
exponent = np.log(up/down)/(2*np.log(1.01))
x_dep = beta*I0*length
assert abs(exponent - (2 - x_dep/(1 + x_dep))) < 2e-3
N_in = density(I_in)
N_end = N_in[-1]
A_kerr = propagate(I_in, n2=n2_si)
total = measured_shift(A_kerr)
inside = gauss > 0.01
with_fca = measured_shift(propagate(I_in, sigma=sigma_fca))[mid]
with_loss = measured_shift(propagate(I_in, alpha=alpha_lin))[mid]
A_all = propagate(I_in, n2=n2_si, sigma=sigma_fca, alpha=alpha_lin,
                  tau=tau_life)
balance = beta*I_in**2/(2*photon) - density(I_in, tau_life)/tau_life
turn = mid + np.argmax(balance[mid:] < 0)


def soref_slope(N_si):
    """-d(index)/dN of the Soref-Bennett law at 1550 nm, in cm^3."""
    return 8.8e-22 + 0.8*8.5e-18*(N_si*1e-6)**(-0.2)


half_times = (-fwhm/2, 0.0, fwhm/2)
soref = [soref_slope(np.interp(s, t, N_in)) for s in half_times]
profile3 = quad(lambda r: 2*np.pi*r*np.exp(-6*r*r), 0, 6)[0]
profile1 = quad(lambda r: 2*np.pi*r*np.exp(-2*r*r), 0, 6)[0]
mode_factor = profile3/profile1/(profile1/np.pi)**2
excess = 2*photon/sc.e - gap_ev
heat = N_end*excess*sc.e + trapezoid(sigma_fca*N_in*I_in, t)
dn_heat = dn_dT*heat/heat_capacity
m_dos = 6**(2/3)*(m_long*m_trans**2)**(1/3)
N_c = 2*(m_dos*sc.m_e*sc.k*300/(2*np.pi*sc.hbar**2))**1.5
E_opt = np.sqrt(2*I0/(n_si*sc.epsilon_0*sc.c))
quiver = (sc.e*E_opt)**2/(4*m_el*sc.m_e*omega0**2)/sc.e
keldysh = np.sqrt(gap_ev/(2*quiver))
GHz = 2*np.pi*1e9


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("wavelength", wavelength*1e9, "nm")
show("photon energy", photon/sc.e, "eV")
show("refractive index", n_si, "")
show("TPA coefficient", beta*1e11, "cm/GW")
show("guide length", length*1e3, "mm")
show("peak intensity", I0*1e-13, "GW/cm2")
show("mode area", area*1e12, "um2")
show("peak power", I0*area, "W")
show("pulse FWHM", fwhm*1e12, "ps")
show("Gaussian T0", T0*1e12, "ps")
show("T2", T2*1e12, "ps")
show("electron, hole mass: electron", m_el, "m0", 3)
show("hole mass", m_hole, "m0")
show("kappa (Drude)", kappa*1e6, "cm3")
show("peak pair generation rate", G0*1e-18, "cm-3 ps-1")
show("final pair density at entrance", N_end*1e-6, "cm-3")
show("final index change at entrance", -kappa*N_end, "")
show("beta*I0*L", x_dep, "")
show("peak shift, undepleted", k0*kappa*length*G0/GHz, "GHz")
show("peak shift, depleted", peak/GHz, "GHz")
show("same as wavelength", -wavelength**2*peak/(2*np.pi*sc.c)*1e9, "nm")
show("shift at -FWHM/2", np.interp(-fwhm/2, t, fc)/GHz, "GHz")
show("shift at +FWHM/2", np.interp(fwhm/2, t, fc)/GHz, "GHz")
show("local exponent at peak", exponent, "")
show("fitted exponent, weak irregular pulse", slope_weak, "")
show("centroid shift, carriers + Kerr", centroid(A_kerr)/GHz, "GHz")
show("weak-pulse centroid/peak", weak_mean/weak_peak, "")
show("input spectral FWHM", 2*np.log(2)/np.pi/fwhm*1e-9, "GHz")
show("Kerr index n2", n2_si*1e4, "cm2/W")
show("largest Kerr shift", np.max(kerr_shift(I_in))/GHz, "GHz")
show("carriers + Kerr, lowest", np.min(total[inside])/GHz, "GHz")
show("carriers + Kerr, highest", np.max(total[inside])/GHz, "GHz")
show("carrier lifetime", tau_life*1e9, "ns")
show("lifetime error/peak, long life", life_err[0], "")
show("lifetime error bound T2/tau", T2/tau_life, "")
show("lifetime error/peak, tau = FWHM", life_err[1], "")
show("entrance shift rate without diffusion turns red at", t[turn]*1e12, "ps", 3)
show("I/I0 at that time", gauss[turn], "", 2)
show("absorption cross-section", sigma_fca*1e4, "cm2")
show("peak shift with carrier absorption", with_fca/GHz, "GHz")
show("peak shift with 1 dB/cm loss", with_loss/GHz, "GHz")
show("carriers + Kerr + losses + lifetime, shift at t=0", measured_shift(A_all)[mid]/GHz, "GHz")
show("carriers + Kerr + losses + lifetime, centroid shift", centroid(A_all)/GHz, "GHz")
for s, value in zip(half_times, soref):
    show(f"Soref-Bennett slope at {s*1e12:.0f} ps", value, "cm3", 3)
show("Soref-Bennett/Drude slope at peak", soref[1]/(kappa*1e6), "", 3)
show("Gaussian-mode/flat-mode shift", mode_factor, "")
show("diffusion length in FWHM", np.sqrt(diffusivity*fwhm)*1e6, "um", 2)
show("dispersion L*GVD/T0^2", length*gvd/T0**2, "", 2)
show("heating index/carrier index", dn_heat/(kappa*N_end), "", 2)
show("pair density/band density Nc (300 K)", N_end/N_c, "", 2)
show("single-valley/mean 1/mass, long axis", m_el/m_long, "", 3)
show("single-valley/mean 1/mass, short axis", m_el/m_trans, "", 3)
show("excess energy per pair", excess, "eV", 3)
show("optical field amplitude", E_opt*1e-8, "MV/cm", 3)
show("electron quiver energy", quiver*1e3, "meV", 2)
show("Keldysh parameter (atomic formula, electron mass)", keldysh, "", 2)
print("finished without a failed check")
```

Running it gives:

```
wavelength: 1550 nm
photon energy: 0.7999 eV
refractive index: 3.48
TPA coefficient: 0.5 cm/GW
guide length: 2 mm
peak intensity: 2 GW/cm2
mode area: 5 um2
peak power: 100 W
pulse FWHM: 10 ps
Gaussian T0: 6.006 ps
T2: 7.527 ps
electron, hole mass: electron: 0.258 m0
hole mass: 0.37 m0
kappa (Drude): 2.035e-21 cm3
peak pair generation rate: 7.803e+15 cm-3 ps-1
final pair density at entrance: 5.873e+16 cm-3
final index change at entrance: -0.0001195
beta*I0*L: 0.2
peak shift, undepleted: 20.49 GHz
peak shift, depleted: 17.08 GHz
same as wavelength: -0.1369 nm
shift at -FWHM/2: 4.658 GHz
shift at +FWHM/2: 4.658 GHz
local exponent at peak: 1.833
fitted exponent, weak irregular pulse: 1.999
centroid shift, carriers + Kerr: 9.81 GHz
weak-pulse centroid/peak: 0.5773
input spectral FWHM: 44.13 GHz
Kerr index n2: 4.5e-14 cm2/W
largest Kerr shift: 14.84 GHz
carriers + Kerr, lowest: -10.69 GHz
carriers + Kerr, highest: 23.99 GHz
carrier lifetime: 1 ns
lifetime error/peak, long life: 0.007452
lifetime error bound T2/tau: 0.007527
lifetime error/peak, tau = FWHM: 0.4485
entrance shift rate without diffusion turns red at: 9.4 ps
I/I0 at that time: 0.086
absorption cross-section: 1.45e-17 cm2
peak shift with carrier absorption: 15.98 GHz
peak shift with 1 dB/cm loss: 16.4 GHz
carriers + Kerr + losses + lifetime, shift at t=0: 16.17 GHz
carriers + Kerr + losses + lifetime, centroid shift: 8.59 GHz
Soref-Bennett slope at -5 ps: 6.41e-21 cm3
Soref-Bennett slope at 0 ps: 4.34e-21 cm3
Soref-Bennett slope at 5 ps: 3.92e-21 cm3
Soref-Bennett/Drude slope at peak: 2.13
Gaussian-mode/flat-mode shift: 1.333
diffusion length in FWHM: 0.13 um
dispersion L*GVD/T0^2: 5.5e-05
heating index/carrier index: 0.012
pair density/band density Nc (300 K): 0.0021
single-valley/mean 1/mass, long axis: 0.281
single-valley/mean 1/mass, short axis: 1.36
excess energy per pair: 0.48 eV
optical field amplitude: 0.658 MV/cm
electron quiver energy: 0.5 meV
Keldysh parameter (atomic formula, electron mass): 33
finished without a failed check
```
